# Reconstructing Quantum Capacitance from Trap-Free Capacitance–Voltage Data: a numerical check

```python
# Result under test: for a gate / oxide / channel stack without traps,
#   phi(VG) = integral from VD to VG of (1 - C/Cox) dV,  Cq = C / (1 - C/Cox)
# recover the quantum capacitance Cq(phi) from capacitance-voltage data.
# phi: channel potential (Fermi level minus Dirac energy, over e), in V
# VG: gate voltage, VD: gate voltage of neutrality, in V
# C, Cox, Cq: measured, oxide, quantum capacitance, in uF/cm2
# Q: gate charge per area = e(n - p), in uC/cm2
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

TEMP = 300.0
KT = const.k * TEMP / const.e                       # eV
VELOCITY = 1.0e6                                    # m/s
HBAR_EVS = const.hbar / const.e                     # eV s
HBAR_V = HBAR_EVS * VELOCITY * 1e9                  # eV nm
UNIT = const.e * 1e14 * 1e6                         # uC/cm2 per nm^-2
OXIDE_NM, KAPPA = 10.0, 16.0
COX = 100 * const.epsilon_0 * KAPPA / (OXIDE_NM * 1e-9)
V_DIRAC = 0.137
AC_STEP = 1e-3                                      # V
SLOPE = 2 * UNIT / (np.pi * HBAR_V**2)              # uF/cm2 per V

nodes, weights = np.polynomial.legendre.leggauss(240)
ENERGY = 0.8 * (nodes + 1)                          # 0 to 1.6 eV
WEIGHT = 0.8 * weights


def graphene_charge(phi, bend=0.0):
    """Charge from the density of states and Fermi functions."""
    p = np.atleast_1d(phi)[:, None]
    dos = 2 * ENERGY * (1 + bend * ENERGY**2) / (np.pi * HBAR_V**2)
    occupation = expit((p - ENERGY) / KT) - expit((-p - ENERGY) / KT)
    return UNIT * occupation @ (WEIGHT * dos)


def cq_closed(phi, kt=KT):
    return SLOPE * kt * np.log(2 + 2 * np.cosh(phi / kt))


def solve_potential(v, charge, cox):
    """Bisection for phi + Q(phi)/cox = v (v counted from neutrality)."""
    v = np.atleast_1d(v).astype(float)
    low, high = np.full(v.shape, -2.0), np.full(v.shape, 2.0)
    for _ in range(55):
        mid = 0.5 * (low + high)
        above = mid + charge(mid) / cox > v
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    return 0.5 * (low + high)


def measure(v, charge, cox=COX, cit=0.0, traps_follow=False):
    """Synthetic capacitance: charge difference for a small ac voltage."""
    def total(p):
        return charge(p) + cit * p
    v = np.atleast_1d(v).astype(float)
    if traps_follow:
        moving, shift = total, 0.0
    else:
        moving = charge
        shift = cit * solve_potential(v, total, cox) / cox if cit else 0.0
    plus = moving(solve_potential(v + AC_STEP - shift, moving, cox))
    minus = moving(solve_potential(v - AC_STEP - shift, moving, cox))
    return (plus - minus) / (2 * AC_STEP)


def mirror_axis(vg, cap):
    """Mean midpoint of equal-capacitance voltages on the two branches."""
    spline = CubicSpline(vg, cap)
    middle = []
    for part in (0.3, 0.4, 0.5, 0.6):
        level = cap.min() + part * (cap.max() - cap.min())
        roots = np.sort(spline.solve(level, extrapolate=False))
        middle.append(0.5 * (roots[0] + roots[-1]))
    return float(np.mean(middle))


def reconstruct(vg, cap, cox, v_ref=None):
    if v_ref is None:
        v_ref = mirror_axis(vg, cap)
    share = 1 - cap / cox
    phi = cumulative_trapezoid(share, vg, initial=0)
    return phi - np.interp(v_ref, vg, phi), cap / share, v_ref


def calibrate_oxide(vg, cap):
    """Oxide value that makes Cq/|phi| equal in two outer gate windows."""
    v_ref = mirror_axis(vg, cap)
    dist = np.abs(vg - v_ref)
    inner = (dist > 0.5) & (dist < 0.9)
    outer = (dist >= 0.9) & (dist < 1.3)

    def mismatch(cox):
        phi, cq, _ = reconstruct(vg, cap, cox, v_ref)
        return np.mean(cq[inner] / abs(phi[inner])) - np.mean(cq[outer] / abs(phi[outer]))
    return brentq(mismatch, 1.02 * cap.max(), 2.0 * cap.max())


# ---- main reconstruction on ideal synthetic graphene data
vg = np.linspace(-1.5, 1.5, 151)
step = vg[1] - vg[0]
v = vg - V_DIRAC
cap = measure(v, graphene_charge)
phi_true = solve_potential(v, graphene_charge, COX)
q_true = graphene_charge(phi_true)
phi, cq, v_ref = reconstruct(vg, cap, COX)
phi_error = np.max(np.abs(phi - phi_true))
curve_error = np.max(np.abs(cq / cq_closed(phi) - 1))
assert phi_error < 1.5e-4
assert curve_error < 3e-3
assert np.max(np.abs(COX * (vg - v_ref - phi) - q_true)) < 5e-4
numeric_cq = (graphene_charge(phi_true + 1e-4) - graphene_charge(phi_true - 1e-4)) / 2e-4
assert np.allclose(numeric_cq, cq_closed(phi_true), rtol=1e-5)
far = np.abs(phi) > 0.2
slope_found = np.mean(cq[far] / np.abs(phi[far]))
v_found = np.sqrt(2 * UNIT / (np.pi * slope_found)) / HBAR_EVS * 1e-9
assert abs(v_found / VELOCITY - 1) < 2e-3

# ---- a gapped channel: the method must not depend on the graphene law
HALF_GAP, PLATEAU = 0.10, 4.0


def gapped_charge(p):
    return PLATEAU * KT * (np.logaddexp(0, (p - HALF_GAP) / KT)
                           - np.logaddexp(0, (-p - HALF_GAP) / KT))


phi_g, cq_g, _ = reconstruct(vg, measure(v, gapped_charge), COX)
cq_gap_law = PLATEAU * (expit((phi_g - HALF_GAP) / KT) + expit((-phi_g - HALF_GAP) / KT))
gapped_error = np.max(np.abs(cq_g - cq_gap_law))
assert gapped_error < 0.01 * PLATEAU

# ---- trapezoid error law, on a coarse grid with neutrality on a node
coarse = np.linspace(-1.2, 1.2, 61)
phi_c, _, _ = reconstruct(coarse, measure(coarse, graphene_charge), COX, 0.0)
trap_error = phi_c[35] - solve_potential(coarse[35], graphene_charge, COX)[0]
near = measure(coarse[35] + np.array([-0.005, 0.005]), graphene_charge)
trap_law = 0.04**2 / 12 * (-(near[1] - near[0]) / (0.01 * COX))
assert abs(trap_error / trap_law - 1) < 0.05

# ---- wrong oxide capacitance and wrong reference voltage
eps = 0.01
s = eps / (1 + eps)
phi_w, cq_w, _ = reconstruct(vg, cap, COX * (1 + eps))
assert np.max(np.abs(phi_w - phi_true - s * q_true / COX)) < 1.5e-4
cq_exact = cq_closed(phi_true)
assert np.allclose(cq_w, cq_exact / (1 + s * cq_exact / COX), rtol=5e-4)
phi_s, _, _ = reconstruct(vg, cap, COX, V_DIRAC + 0.01)
phi_0, _, _ = reconstruct(vg, cap, COX, V_DIRAC)
ref_shift = phi_s[-1] - phi_0[-1]
assert abs(ref_shift / (-0.01 * COX / (COX + cq_closed(0.0))) - 1) < 0.03

# ---- random noise proportional to the capacitance
rng = np.random.default_rng(7)
noise = 1e-3
fixed = []
for _ in range(2000):
    noisy = cap * (1 + noise * rng.standard_normal(cap.size))
    p, c, _ = reconstruct(vg, noisy, COX, V_DIRAC)
    fixed.append((p[-1], c[-1]))
phi_scatter, cq_scatter = np.std(fixed, axis=0)
cq_scatter /= cq_exact[-1]
cq_noise_law = noise * (1 + cq_exact[-1] / COX)
phi_noise_law = noise * step * np.sqrt(np.sum(cap[v > 0]**2)) / COX
assert abs(cq_scatter / cq_noise_law - 1) < 0.08
assert abs(phi_scatter / phi_noise_law - 1) < 0.08
full = []
for _ in range(300):
    noisy = cap * (1 + noise * rng.standard_normal(cap.size))
    p, c, r = reconstruct(vg, noisy, COX)
    full.append((p[-1], r))
full_phi_scatter, ref_scatter = np.std(full, axis=0)

# ---- traps: slow ones stretch the potential, fast ones add to Cq
DIT = 1e12                                          # per eV cm2
cit = const.e * DIT * 1e6
phi_t = solve_potential(v, lambda p: graphene_charge(p) + cit * p, COX)
phi_slow, cq_slow, _ = reconstruct(vg, measure(v, graphene_charge, cit=cit), COX)
slow_law = quad(lambda u: 1 + cit / (COX + cq_closed(u)), 0, phi_t[-1])[0]
assert abs(phi_slow[-1] - slow_law) < 1.5e-4
assert phi_slow[-1] - phi_t[-1] > 1e-3
assert np.allclose(cq_slow, cq_closed(phi_t), rtol=1e-3)
phi_fast, cq_fast, _ = reconstruct(
    vg, measure(v, graphene_charge, cit=cit, traps_follow=True), COX)
assert np.max(np.abs(phi_fast - phi_t)) < 1.5e-4
assert np.allclose(cq_fast, cq_closed(phi_t) + cit, rtol=1e-3)

# ---- unnoticed series gap, and recalibration from the linear band
GAP_NM = 0.1
c_gap = 100 * const.epsilon_0 / (GAP_NM * 1e-9)
cox_eff = 1 / (1 / COX + 1 / c_gap)
cap_gap = measure(v, graphene_charge, cox_eff)
phi_v = solve_potential(v, graphene_charge, cox_eff)
phi_a, cq_a, _ = reconstruct(vg, cap_gap, COX)
assert np.max(np.abs(phi_a - phi_v - graphene_charge(phi_v) / c_gap)) < 1.5e-4
assert np.allclose(1 / cq_a, 1 / cq_closed(phi_v) + 1 / c_gap, rtol=1e-3)
cox_found = calibrate_oxide(vg, cap_gap)
assert abs(cox_found / cox_eff - 1) < 2e-3
cox_scatter = np.std([calibrate_oxide(
    vg, cap_gap * (1 + noise * rng.standard_normal(vg.size))) for _ in range(200)])

# ---- band curvature from the energy contours of the honeycomb lattice
BOND_NM = 0.142
hopping = 2 * HBAR_V / (3 * BOND_NM)                # eV
bonds = np.array([[1, 0], [-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2]])
corner = np.array([0, 4 * np.pi / (3 * np.sqrt(3))])


def contour_area(level):
    angles = np.linspace(0, 2 * np.pi, 60, endpoint=False)
    radii = []
    for a in angles:
        ray = np.array([np.cos(a), np.sin(a)])
        radii.append(brentq(lambda r: abs(np.exp(
            1j * bonds @ (corner + r * ray)).sum()) - level, 0, 0.5))
    return np.pi * np.mean(np.square(radii))


def dos_ratio(level, d=1e-3):
    slope = (contour_area(level + d) - contour_area(level - d)) / (2 * d)
    return slope / (2 * np.pi * level / 1.5**2)


assert abs(dos_ratio(0.01) - 1) < 1e-3
band_ratio = dos_ratio(phi_true[-1] / hopping)
bend = (band_ratio - 1) / phi_true[-1]**2
cap_bent = measure(v, lambda p: graphene_charge(p, bend))
cox_bent = calibrate_oxide(vg, cap_bent)

# ---- puddles: independent patches with a spread of neutrality voltages
PUDDLE = 0.10                                       # V, standard deviation
wide = np.linspace(-2.2, 2.2, 441)
ideal = CubicSpline(wide, measure(wide, graphene_charge))
offsets = np.linspace(-5 * PUDDLE, 5 * PUDDLE, 101)
gauss = np.exp(-0.5 * (offsets / PUDDLE)**2)
gauss /= gauss.sum()
cap_puddle = sum(w * ideal(v - d) for w, d in zip(gauss, offsets))
phi_p, cq_p, _ = reconstruct(vg, cap_puddle, COX)
assert cq_p.min() > 1.05 * cq.min()

# ---- stray capacitance, access resistance, oxide field, tunnelling
AREA_CM2, STRAY_F, ACCESS_OHM, FREQ = 1e-5, 20e-15, 500.0, 1e5
_, cq_stray, _ = reconstruct(vg, cap + STRAY_F / AREA_CM2 * 1e6, COX)
lag = 2 * np.pi * FREQ * ACCESS_OHM * cap * 1e-6 * AREA_CM2
_, cq_res, _ = reconstruct(vg, cap / (1 + lag**2), COX)
v_oxide = q_true[-1] / COX
field = v_oxide / (OXIDE_NM * 1e-7) * 1e-6          # MV/cm
BARRIER, MASS, ATTEMPT = 2.0, 0.2, 1e15             # eV, free masses, 1/s


def decay(x):
    height = (BARRIER - phi_true[-1] - v_oxide * x / OXIDE_NM) * const.e
    return np.sqrt(2 * MASS * const.m_e * height) / const.hbar * 1e-9


tunnel_exponent = 2 * quad(decay, 0, OXIDE_NM)[0]
j_tunnel = q_true[-1] * 1e-6 * ATTEMPT * np.exp(-tunnel_exponent)
j_ac = 2 * np.pi * FREQ * cap[-1] * 1e-6 * 0.01     # 10 mV signal

print(f"oxide: {OXIDE_NM:.0f} nm, permittivity {KAPPA:.0f}, Cox = {COX:.4f} uF/cm2")
print(f"T = {TEMP:.0f} K, kT = {KT*1e3:.2f} meV, v = {VELOCITY:.2e} m/s")
print(f"gate step = {step*1e3:.0f} mV, points = {vg.size}, ac step = {AC_STEP*1e3:.0f} mV")
print(f"VD set = {V_DIRAC:.4f} V, found = {v_ref:.5f} V")
print(f"ideal slope dCq/dphi = {SLOPE:.3f} uF/cm2 per V")
print("VG(V)  C  phi_found(V)  phi_true(V)  Cq_found  Cq_law(phi_true)  [uF/cm2]")
for i in (0, 40, 70, 82, 90, 110, 130, 150):
    print(f"{vg[i]:6.2f} {cap[i]:.4f} {phi[i]:8.5f} {phi_true[i]:8.5f} "
          f"{cq[i]:.4f} {cq_exact[i]:.4f}")
print(f"largest potential error = {phi_error*1e3:.4f} mV")
print(f"largest relative error of curve Cq(phi) = {curve_error*100:.4f} %")
print(f"velocity found = {v_found:.5e} m/s")
print(f"gapped channel: half gap {HALF_GAP:.2f} eV, plateau {PLATEAU:.1f} uF/cm2")
print(f"gapped channel: largest Cq error = {gapped_error:.4f} uF/cm2")
print(f"potential error, 40 mV step, 0.2 V: {trap_error*1e6:.2f} uV, law {trap_law*1e6:.2f} uV")
print(f"top point: Q = {q_true[-1]:.4f} uC/cm2, n-p = {q_true[-1]*1e-6/const.e:.3e} cm-2")
print(f"Cox 1 % high: top phi moves {(phi_w[-1]-phi[-1])*1e3:.2f} mV")
print(f"Cox 1 % high: top Cq changes {(cq_w[-1]/cq[-1]-1)*100:.2f} %")
print(f"VD 10 mV high: phi shifts {ref_shift*1e3:.3f} mV")
print(f"noise {noise*100:.1f} % in C: top Cq scatter {cq_scatter*100:.3f} %, law {cq_noise_law*100:.3f} %")
print(f"top phi scatter, VD fixed: {phi_scatter*1e3:.4f} mV, law {phi_noise_law*1e3:.4f} mV")
print(f"VD found from noisy data: scatter of VD {ref_scatter*1e3:.3f} mV, top phi {full_phi_scatter*1e3:.3f} mV")
print(f"traps {DIT:.1e} /eV cm2: Cit = {cit:.4f} uF/cm2")
print(f"slow traps: top phi true {phi_t[-1]:.5f} V, found {phi_slow[-1]:.5f} V, law {slow_law:.5f} V")
print(f"fast traps: lowest Cq found {cq_fast.min():.4f}, trap-free {cq.min():.4f} uF/cm2")
print(f"gap {GAP_NM:.1f} nm: C_gap = {c_gap:.3f}, true series value = {cox_eff:.4f} uF/cm2")
print(f"gap ignored: top phi found {phi_a[-1]:.4f} V, true {phi_v[-1]:.4f} V")
print(f"gap ignored: top Cq found {cq_a[-1]:.3f}, true {cq_closed(phi_v[-1]):.3f} uF/cm2")
print(f"recalibrated series value = {cox_found:.4f}, noise scatter {cox_scatter:.4f} uF/cm2")
print(f"hopping = {hopping:.3f} eV, density of states excess at top = {(band_ratio-1)*100:.3f} %")
print(f"band curvature biases recalibrated Cox by {(cox_bent/COX-1)*100:.3f} %")
print(f"puddles {PUDDLE*1e3:.0f} mV: lowest Cq {cq_p.min():.4f} uF/cm2, top phi error {(phi_p[-1]-phi_true[-1])*1e3:.3f} mV")
print(f"area {AREA_CM2*1e8:.0f} um2, stray {STRAY_F*1e15:.0f} fF: top Cq error {(cq_stray[-1]/cq[-1]-1)*100:.3f} %")
print(f"access {ACCESS_OHM:.0f} ohm, {FREQ/1e3:.0f} kHz: top Cq error {(cq_res[-1]/cq[-1]-1)*100:.4f} %")
print(f"top oxide voltage = {v_oxide:.4f} V, field = {field:.3f} MV/cm")
print(f"barrier {BARRIER:.1f} eV, mass {MASS:.1f}, attempt rate {ATTEMPT:.0e} /s")
print(f"top point: tunnel exponent = {tunnel_exponent:.1f}, current = {j_tunnel:.1e} A/cm2")
print(f"ac charging current at 10 mV = {j_ac:.1e} A/cm2")
print(f"Cq at neutrality: 300 K {cq_closed(0.0):.4f}, 400 K {cq_closed(0.0, KT*400/TEMP):.4f} uF/cm2")
print("finished without a failed check")
```

Printed output:

```
oxide: 10 nm, permittivity 16, Cox = 1.4167 uF/cm2
T = 300 K, kT = 25.85 meV, v = 1.00e+06 m/s
gate step = 20 mV, points = 151, ac step = 1 mV
VD set = 0.1370 V, found = 0.13700 V
ideal slope dCq/dphi = 23.543 uF/cm2 per V
VG(V)  C  phi_found(V)  phi_true(V)  Cq_found  Cq_law(phi_true)  [uF/cm2]
 -1.50 1.2253 -0.38529 -0.38528 9.0707 9.0707
 -0.70 1.1500 -0.25944 -0.25944 6.1080 6.1080
 -0.10 0.9262 -0.11295 -0.11297 2.6749 2.6749
  0.14 0.5291  0.00187  0.00188 0.8446 0.8445
  0.30 0.8378  0.08517  0.08521 2.0504 2.0504
  0.70 1.0926  0.20283  0.20285 4.7760 4.7760
  1.10 1.1678  0.28233  0.28234 6.6472 6.6472
  1.50 1.2071  0.34658  0.34659 8.1597 8.1597
largest potential error = 0.0645 mV
largest relative error of curve Cq(phi) = 0.0829 %
velocity found = 9.99989e+05 m/s
gapped channel: half gap 0.10 eV, plateau 4.0 uF/cm2
gapped channel: largest Cq error = 0.0043 uF/cm2
potential error, 40 mV step, 0.2 V: -111.02 uV, law -111.08 uV
top point: Q = 1.4399 uC/cm2, n-p = 8.987e+12 cm-2
Cox 1 % high: top phi moves 10.06 mV
Cox 1 % high: top Cq changes -5.40 %
VD 10 mV high: phi shifts -6.212 mV
noise 0.1 % in C: top Cq scatter 0.651 %, law 0.676 %
top phi scatter, VD fixed: 0.1258 mV, law 0.1253 mV
VD found from noisy data: scatter of VD 0.242 mV, top phi 0.181 mV
traps 1.0e+12 /eV cm2: Cit = 0.1602 uF/cm2
slow traps: top phi true 0.34085 V, found 0.35286 V, law 0.35287 V
fast traps: lowest Cq found 1.0047, trap-free 0.8446 uF/cm2
gap 0.1 nm: C_gap = 8.854, true series value = 1.2213 uF/cm2
gap ignored: top phi found 0.4680 V, true 0.3248 V
gap ignored: top Cq found 4.103, true 7.647 uF/cm2
recalibrated series value = 1.2212, noise scatter 0.0008 uF/cm2
hopping = 3.090 eV, density of states excess at top = 0.422 %
band curvature biases recalibrated Cox by 0.072 %
puddles 100 mV: lowest Cq 1.2614 uF/cm2, top phi error -0.273 mV
area 1000 um2, stray 20 fF: top Cq error 1.131 %
access 500 ohm, 100 kHz: top Cq error -0.0097 %
top oxide voltage = 1.0164 V, field = 1.016 MV/cm
barrier 2.0 eV, mass 0.2, attempt rate 1e+15 /s
top point: tunnel exponent = 48.6, current = 1.1e-12 A/cm2
ac charging current at 10 mV = 7.6e-03 A/cm2
Cq at neutrality: 300 K 0.8437, 400 K 1.1250 uF/cm2
finished without a failed check
```
